# Does the Gamma8 heavy-hole band have an effective-mass tensor?: verification in Python

```python
"""
Result under test: the Gamma8 heavy-hole energy is E(k) = k^2 g(n)/2 (atomic units,
hole energy positive), with n = k/|k|, s = nx^2 ny^2 + ny^2 nz^2 + nz^2 nx^2 and
    g(n) = gamma1 - 2 sqrt((1-3s) gamma2^2 + 3s gamma3^2).
It has an effective-mass tensor at k = 0 only if |gamma2| = |gamma3|; otherwise every
tensor misses g in some direction by at least | |gamma3| - |gamma2| |.
gamma1, gamma2, gamma3: Luttinger parameters; g: inverse mass in units of 1/m0.
The worked example uses rough parameters in the regime of germanium.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog

GAMMAS = (13.4, 4.2, 5.7)
SPLIT_OFF, GAP, KANE_ENERGY = 0.29, 0.90, 26.0      # eV
TEMPERATURE, DENSITY, TAU = 300.0, 1e17, 0.3e-12    # K, cm^-3, s
STRAIN_SPLIT = 0.100                                # eV, heavy-light splitting without split-off mixing

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
KB = const.k / const.e                              # eV/K
C2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2

# spin-3/2 matrices
Jz = np.diag([1.5, 0.5, -0.5, -1.5]).astype(complex)
Jplus = np.diag(np.sqrt([3.0, 4.0, 3.0]), 1).astype(complex)
Jx = (Jplus + Jplus.conj().T) / 2
Jy = (Jplus - Jplus.conj().T) / 2j
J = [Jx, Jy, Jz]
I4 = np.eye(4)
PAIRS = [(0, 1), (1, 2), (2, 0)]


def band(k, gam=GAMMAS, level=0, split=0.0):
    """Eigenvalue of the 4x4 Luttinger matrix, hartree; level 0 heavy, 2 light."""
    k = np.asarray(k, float)
    g1, g2, g3 = gam
    h = g1 * np.sum(k**2, axis=-1)[..., None, None] * I4
    for i in range(3):
        h = h - 2 * g2 * (k[..., i]**2)[..., None, None] * (J[i] @ J[i] - 1.25 * I4)
    for i, j in PAIRS:
        anti = J[i] @ J[j] + J[j] @ J[i]
        h = h - 2 * g3 * (k[..., i] * k[..., j])[..., None, None] * anti
    h = h / 2 + split * (I4 - (Jz @ Jz - 1.25 * I4)) / 2
    return np.linalg.eigvalsh(h)[..., level]


def inverse_mass(n, gam=GAMMAS, sign=-1):
    """Closed form for a unit vector n; sign -1 heavy, +1 light."""
    q = n**2
    s = q[..., 0]*q[..., 1] + q[..., 1]*q[..., 2] + q[..., 2]*q[..., 0]
    return gam[0] + sign * 2 * np.sqrt((1 - 3*s) * gam[1]**2 + 3*s * gam[2]**2)


def kane(k, split=0.0):
    """Heavy-hole energy (eV) of an eight-band model from s, p orbitals and spin.
    k in 1/nm. The conduction-band part is removed from the p-orbital constants."""
    k = np.asarray(k, float)
    g1, g2, g3 = GAMMAS
    along = g1 + 4*g2 - KANE_ENERGY / GAP
    across = g1 - 2*g2
    mixed = 6*g3 - KANE_ENERGY / GAP
    k2 = np.sum(k**2, axis=-1)
    p = np.sqrt(KANE_ENERGY * C2)
    orb = np.zeros(k.shape[:-1] + (4, 4), complex)
    orb[..., 0, 0] = -GAP - C2 * k2
    for i in range(3):
        orb[..., 0, i+1] = -1j * p * k[..., i]
        orb[..., i+1, 0] = 1j * p * k[..., i]
        orb[..., i+1, i+1] = C2 * (along*k[..., i]**2 + across*(k2 - k[..., i]**2))
        for j in range(3):
            if j != i:
                orb[..., i+1, j+1] = C2 * mixed * k[..., i] * k[..., j]
    orb[..., 3, 3] += 1.5 * split
    full = np.einsum("...ab,cd->...acbd", orb, np.eye(2)).reshape(k.shape[:-1] + (8, 8))
    return np.linalg.eigvalsh(full + SPIN_ORBIT)[..., 2]


pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
SPIN_ORBIT = np.kron(np.diag([0, 1, 1, 1]), np.eye(2)) * SPLIT_OFF / 3 + 0j
for a in range(3):
    b, c = (a + 1) % 3, (a + 2) % 3
    ang = np.zeros((4, 4), complex)
    ang[b+1, c+1], ang[c+1, b+1] = -1j, 1j
    SPIN_ORBIT -= (2 * SPLIT_OFF / 3) * np.kron(ang, pauli[a] / 2)


def hessian(f, k0, h, frame=np.eye(3)):
    """Second-difference matrix of f at k0 along the rows of frame."""
    out = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            u, v = h * frame[i], h * frame[j]
            out[i, j] = (f(k0+u+v) - f(k0+u-v) - f(k0-u+v) + f(k0-u-v)) / (4*h*h)
    return out


def sphere(nt, nphi):
    """Directions and weights (sum 1) for averages over the unit sphere."""
    mu, w = np.polynomial.legendre.leggauss(nt)
    phi = (np.arange(nphi) + 0.5) * 2 * np.pi / nphi
    m, f = np.meshgrid(mu, phi, indexing="ij")
    r = np.sqrt(1 - m**2)
    n = np.stack([r*np.cos(f), r*np.sin(f), m], axis=-1).reshape(-1, 3)
    return n, np.repeat(w / (2 * nphi), nphi)


g1, g2, g3 = GAMMAS
d001 = np.array([0.0, 0.0, 1.0])
d110 = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
d111 = np.ones(3) / np.sqrt(3)

# five matrices: unit squares, mutual anticommutation
five = [Jz @ Jz - 1.25*I4, (Jx @ Jx - Jy @ Jy) / np.sqrt(3)]
five += [(J[i] @ J[j] + J[j] @ J[i]) / np.sqrt(3) for i, j in PAIRS]
for a in range(5):
    for b in range(5):
        target = 2 * I4 if a == b else 0 * I4
        assert np.allclose(five[a] @ five[b] + five[b] @ five[a], target, atol=1e-12)

# closed form against diagonalization, including other signs of the parameters
rng = np.random.default_rng(4)
dirs = rng.normal(size=(200, 3))
dirs /= np.linalg.norm(dirs, axis=1)[:, None]
parameter_sets = [GAMMAS, (7.0, -1.5, 2.5), (7.0, 2.0, -2.0)]
for gam in parameter_sets:
    for level, sign in ((0, -1), (1, -1), (2, 1), (3, 1)):
        assert np.allclose(2*band(dirs, gam, level), inverse_mass(dirs, gam, sign), atol=1e-10)
m001, m110, m111 = [1 / (2 * band(d)) for d in (d001, d110, d111)]
assert abs(1/m001 - (g1 - 2*g2)) < 1e-10
assert abs(1/m111 - (g1 - 2*g3)) < 1e-10
assert abs(1/m110 - (g1 - np.sqrt(g2**2 + 3*g3**2))) < 1e-10

# best possible tensor: minimax fit over all six components
grid = np.array([[x, y, z] for x in range(-3, 4) for y in range(-3, 4)
                 for z in range(-3, 4) if (x, y, z) != (0, 0, 0)], float)
grid /= np.linalg.norm(grid, axis=1)[:, None]
x, y, z = grid.T
design = np.column_stack([x*x, y*y, z*z, 2*x*y, 2*y*z, 2*z*x])
fit_errors = []
for gam in parameter_sets:
    target = 2 * band(grid, gam)
    one = np.ones((len(grid), 1))
    fit = linprog([0]*6 + [1], A_ub=np.vstack([np.hstack([design, -one]),
                  np.hstack([-design, -one])]), b_ub=np.concatenate([target, -target]),
                  bounds=[(None, None)]*6 + [(0, None)], method="highs")
    assert fit.success
    assert abs(fit.fun - abs(abs(gam[2]) - abs(gam[1]))) < 1e-6
    fit_errors.append(fit.fun)
best_isotropic = g1 - abs(g2) - abs(g3)
iso_error = np.max(np.abs(2 * band(dirs) - best_isotropic))
assert iso_error <= fit_errors[0] + 1e-6

# second partial derivatives at k = 0 exist but do not form a tensor
rotated = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
rotated /= np.linalg.norm(rotated, axis=1)[:, None]
zero = np.zeros(3)
naive = hessian(band, zero, 1e-3)
naive_rot = hessian(band, zero, 1e-3, rotated)
assert np.allclose(naive, np.eye(3) / m001, atol=1e-7)
assert abs(np.trace(naive) - np.trace(naive_rot)) > 1.0
iso_band = lambda k: band(k, parameter_sets[2])
assert abs(np.trace(hessian(iso_band, zero, 1e-3))
           - np.trace(hessian(iso_band, zero, 1e-3, rotated))) < 1e-7

# local Hessians away from k = 0 depend on direction, not on length
h001 = hessian(band, d001, 1e-3)
h111 = hessian(band, d111, 1e-3, rotated)
assert np.allclose(h001, hessian(band, 0.01*d001, 1e-5), atol=1e-3)
assert np.allclose(h111, hessian(band, 0.01*d111, 1e-5, rotated), atol=1e-3)
t001 = g1 - 2*g2 - 3*(g3**2 - g2**2)/g2
t111 = g1 - 2*g3 + 2*(g3**2 - g2**2)/g3
assert np.allclose(h001, np.diag([t001, t001, 1/m001]), atol=2e-3)
assert np.allclose(h111, np.diag([t111, t111, 1/m111]), atol=2e-3)

# density-of-states mass against a count of states below E = 1/2 hartree
n, w = sphere(32, 64)
g_heavy = inverse_mass(n)
md = np.sum(w * g_heavy**-1.5)**(2/3)
md_light = np.sum(w * inverse_mass(n, sign=1)**-1.5)**(2/3)
cells = 60
edge = 1.02 * np.sqrt(m111)
axis = (np.arange(cells) + 0.5) * edge / cells
cube = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), axis=-1).reshape(-1, 3)
counted = 8 * np.count_nonzero(band(cube) < 0.5) * (edge / cells)**3
assert abs(counted / (4*np.pi/3 * md**1.5) - 1) < 0.01   # error of the cell count

# conductivity mass: Hessian average against velocity average
step = 1e-3
centre = band(n)
laplace, speed2 = np.zeros(len(n)), np.zeros(len(n))
for e in np.eye(3):
    up, down = band(n + step*e), band(n - step*e)
    laplace += (up + down - 2*centre) / step**2
    speed2 += ((up - down) / (2*step))**2
norm = np.sum(w * g_heavy**-1.5)
inv_mc = np.sum(w * g_heavy**-1.5 * laplace / 3) / norm
inv_mc_velocity = np.sum(w * g_heavy**-2.5 * speed2) / norm
assert abs(inv_mc / inv_mc_velocity - 1) < 1e-3
mc = 1 / inv_mc

# eight-band model: same small-k limit, exact decoupling on [001] and [111]
small = 0.01
assert np.allclose(kane(small*dirs) / (C2*small**2), inverse_mass(dirs), rtol=2e-3)
for d in (d001, d111):
    assert abs(kane(0.5*d) - C2*0.25*inverse_mass(d)) < 1e-10


def effective_density(mass, temp):
    """Effective density of states in cm^-3."""
    return 2 * (mass*const.m_e*const.k*temp / (2*np.pi*const.hbar**2))**1.5 * 1e-6


def thermal_density(energy, temp):
    """Same quantity from its definition, by integration over k (1/nm)."""
    nn, ww = sphere(16, 32)
    t, wt = np.polynomial.legendre.leggauss(60)
    kmax = 4.0 * np.sqrt(temp / 300.0)
    r, wr = (t + 1) * kmax / 2, wt * kmax / 2
    e = energy(r[:, None, None] * nn[None, :, :])
    total = 4*np.pi*np.einsum("r,a,ra->", wr * r**2, ww, np.exp(-e / (KB*temp)))
    return 2 * total / (2*np.pi)**3 * 1e21


mixing = {}
for temp in (300.0, 77.0):
    plain = thermal_density(lambda k: 2*C2*band(k), temp)
    assert abs(plain / effective_density(md, temp) - 1) < 2e-3
    mixing[temp] = thermal_density(kane, temp) / plain

kT = KB * TEMPERATURE
k110 = np.sqrt(kT / (C2 / m110))
e110 = kane(k110 * d110)
n_heavy = effective_density(md, TEMPERATURE)
n_light = effective_density(md_light, TEMPERATURE)
n_naive = effective_density(m001, TEMPERATURE)
mobility = const.e * TAU / const.m_e * 1e4

# strain lifts the degeneracy: a true tensor appears
D = STRAIN_SPLIT / HARTREE
strained = lambda k: band(k, split=D)
ts = hessian(strained, zero, 1e-4)
ts_rot = hessian(strained, zero, 1e-4, rotated)
expected = np.diag([g1 + g2, g1 + g2, g1 - 2*g2])
assert np.allclose(ts, expected, atol=5e-3)
assert np.allclose(ts_rot, rotated @ expected @ rotated.T, atol=5e-3)
ts_kane = hessian(lambda k: kane(k, STRAIN_SPLIT), zero, 0.003) / (2*C2)
assert np.allclose(ts_kane, expected, atol=2e-2)
strain_rows = []
for energy in (0.005, kT):
    k_au = np.sqrt(2 * energy / HARTREE / (g1 + g2))
    e4 = strained(k_au * np.array([1.0, 0, 0])) * HARTREE
    e8 = kane(k_au / BOHR_NM * np.array([1.0, 0, 0]), STRAIN_SPLIT)
    strain_rows.append((energy, e4, e8))

print(f"gamma1, gamma2, gamma3: {g1} {g2} {g3}")
print(f"split-off, direct gap, Kane energy: {SPLIT_OFF} {GAP} {KANE_ENERGY} eV")
print(f"temperature {TEMPERATURE:.0f} K, kT = {kT*1e3:.2f} meV")
print(f"hole density {DENSITY:.1e} cm^-3, relaxation time {TAU*1e12:.1f} ps")
print(f"inverse mass [001] [110] [111]: {1/m001:.3f} {1/m110:.3f} {1/m111:.3f} /m0")
print(f"heavy mass [001] [110] [111]: {m001:.3f} {m110:.3f} {m111:.3f} m0")
print(f"smallest worst-case error of any tensor: {fit_errors[0]:.3f} /m0")
print(f"isotropic tensor that attains it: {best_isotropic:.3f} /m0")
print(f"same error for gammas {parameter_sets[1]}: {fit_errors[1]:.3f} /m0")
print(f"same error for gammas {parameter_sets[2]}: {abs(fit_errors[2]):.3f} /m0")
print("second partials at k=0, cubic axes:", np.round(np.diag(naive), 3), "/m0")
print("second partials at k=0, axes [1-10],[11-2],[111]:",
      np.round(np.diag(naive_rot), 3), "/m0")
print(f"their traces: {np.trace(naive):.3f} and {np.trace(naive_rot):.3f} /m0")
print(f"local Hessian on [001], along/across: {h001[2,2]:.3f} {h001[0,0]:.3f} /m0")
print(f"local Hessian on [111], along/across: {h111[2,2]:.3f} {h111[0,0]:.3f} /m0")
print(f"heavy density-of-states mass: {md:.4f} m0")
print(f"k-space count / formula: {counted/(4*np.pi/3*md**1.5):.4f}")
print(f"heavy conductivity mass: {mc:.4f} m0")
print(f"1/m_c from Hessian, from velocity: {inv_mc:.4f} {inv_mc_velocity:.4f} /m0")
print(f"effective density of states, heavy: {n_heavy:.3e} cm^-3")
print(f"same from the false tensor at k=0: {n_naive:.3e} cm^-3")
print(f"ratio true/false: {n_heavy/n_naive:.3f}")
print(f"heavy-hole mobility, averaged mass: {mobility/mc:.0f} cm2/Vs")
print(f"heavy-hole mobility, false tensor: {mobility/m001:.0f} cm2/Vs")
print(f"light density-of-states mass: {md_light:.4f} m0")
print(f"light-hole share of the holes: {100*n_light/(n_heavy+n_light):.2f} %")
print(f"density / total effective density: {DENSITY/(n_heavy+n_light):.4f}")
print(f"lifetime broadening hbar/tau: {const.hbar/TAU/const.e*1e3:.2f} meV")
print(f"[110] wave number at parabolic energy kT: {k110:.3f} 1/nm")
print(f"eight-band energy there: {e110*1e3:.2f} meV ({100*(e110/kT-1):.1f} %)")
for temp, ratio in mixing.items():
    print(f"eight-band / Gamma8 effective density at {temp:.0f} K: {ratio:.3f}")
print(f"strain splitting without split-off mixing: {STRAIN_SPLIT*1e3:.0f} meV")
print("strained tensor at k=0, diagonal:", np.round(np.diag(ts), 2), "/m0")
print(f"strained masses in plane, along z: {1/ts[0,0]:.4f} {1/ts[2,2]:.4f} m0")
print(f"strained traces in the two frames: {np.trace(ts):.2f} {np.trace(ts_rot):.2f} /m0")
for energy, e4, e8 in strain_rows:
    print(f"strained, k along x, tensor energy {energy*1e3:.2f} meV: "
          f"4-band {e4*1e3:.2f}, 8-band {e8*1e3:.2f} meV")
print("every check passed")
```

It prints:

```
gamma1, gamma2, gamma3: 13.4 4.2 5.7
split-off, direct gap, Kane energy: 0.29 0.9 26.0 eV
temperature 300 K, kT = 25.85 meV
hole density 1.0e+17 cm^-3, relaxation time 0.3 ps
inverse mass [001] [110] [111]: 5.000 2.671 2.000 /m0
heavy mass [001] [110] [111]: 0.200 0.374 0.500 m0
smallest worst-case error of any tensor: 1.500 /m0
isotropic tensor that attains it: 3.500 /m0
same error for gammas (7.0, -1.5, 2.5): 1.000 /m0
same error for gammas (7.0, 2.0, -2.0): 0.000 /m0
second partials at k=0, cubic axes: [5. 5. 5.] /m0
second partials at k=0, axes [1-10],[11-2],[111]: [2.671 2.671 2.   ] /m0
their traces: 15.000 and 7.342 /m0
local Hessian on [001], along/across: 5.000 -5.607 /m0
local Hessian on [111], along/across: 2.000 7.211 /m0
heavy density-of-states mass: 0.3434 m0
k-space count / formula: 0.9985
heavy conductivity mass: 0.2707 m0
1/m_c from Hessian, from velocity: 3.6948 3.6948 /m0
effective density of states, heavy: 5.050e+18 cm^-3
same from the false tensor at k=0: 2.244e+18 cm^-3
ratio true/false: 2.250
heavy-hole mobility, averaged mass: 1950 cm2/Vs
heavy-hole mobility, false tensor: 2638 cm2/Vs
light density-of-states mass: 0.0423 m0
light-hole share of the holes: 4.14 %
density / total effective density: 0.0190
lifetime broadening hbar/tau: 2.19 meV
[110] wave number at parabolic energy kT: 0.504 1/nm
eight-band energy there: 23.45 meV (-9.3 %)
eight-band / Gamma8 effective density at 300 K: 1.182
eight-band / Gamma8 effective density at 77 K: 1.034
strain splitting without split-off mixing: 100 meV
strained tensor at k=0, diagonal: [17.6 17.6  5. ] /m0
strained masses in plane, along z: 0.0568 0.2000 m0
strained traces in the two frames: 40.20 40.20 /m0
strained, k along x, tensor energy 5.00 meV: 4-band 4.96, 8-band 4.87 meV
strained, k along x, tensor energy 25.85 meV: 4-band 24.57, 8-band 22.51 meV
every check passed
```
